# Surface lifetime of a film with one recombining contact: a program that tests the result

```python
"""
Result under test: a film of thickness L, passivated at x=0 and with surface
recombination velocity S at x=L, has the surface lifetime
    tau_s = L^2/(D z^2),   z tan z = h = S L/D,   0 < z < pi/2,
and  L/S + L^2/(3D) < tau_s < L/S + 4 L^2/(pi^2 D).
The upper bound is the usual interpolation; it has both correct limits.
D: diffusion coefficient; z: dimensionless wavenumber; h: contact strength.
Dimensionless lifetimes are in units of L^2/D.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

PI = np.pi
DIFFUSION_LIMIT = 4 / PI**2


def root(h, mode=0):
    """Root of z tan z = h in (mode*pi, mode*pi + pi/2)."""
    return brentq(lambda z: z * np.sin(z) - h * np.cos(z),
                  mode * PI, mode * PI + PI / 2, xtol=1e-15, rtol=1e-14)


def flat(x):
    return np.zeros_like(x)


def finite_volume(h, length=1.0, left_h=0.0, energy=flat, cells=800):
    """Two lowest decay rates and vectors of the flux-balance operator.

    energy(x) is the carrier potential energy divided by kT; D = 1.
    The density is scaled by a Boltzmann factor to make the matrix symmetric.
    """
    dx = length / cells
    centre = (np.arange(cells) + 0.5) * dx
    face = np.arange(1, cells) * dx
    uc, uf = energy(centre), energy(face)
    diagonal = np.zeros(cells)
    diagonal[:-1] += np.exp(uc[:-1] - uf) / dx**2
    diagonal[1:] += np.exp(uc[1:] - uf) / dx**2
    coupling = -np.exp(0.5 * (uc[:-1] + uc[1:]) - uf) / dx**2
    u_quarter, u_end = energy(np.array([length - dx / 4, length]))
    g = 2 / dx * np.exp(-u_quarter)
    diagonal[-1] += h * g * np.exp(uc[-1]) / (h + g * np.exp(u_end)) / dx
    g_left = 2 / dx
    diagonal[0] += left_h * g_left / (left_h + g_left) / dx
    return eigh_tridiagonal(diagonal, coupling, select='i',
                            select_range=(0, 1))


def uniform_share(z):
    """Share of uniformly generated carriers that sits in the mode z."""
    return 2 * np.sin(z)**2 / (z * (z + np.sin(z) * np.cos(z)))


# Roots and mode shares against the diagonalized transport operator
worst_rate = worst_share = 0.0
for h in (0.01, 0.3, 1.0, 5.0, 100.0):
    rates, vectors = finite_volume(h)
    for mode in (0, 1):
        z = root(h, mode)
        share = vectors[:, mode].sum()**2 / len(vectors)
        worst_rate = max(worst_rate, abs(rates[mode] / z**2 - 1))
        worst_share = max(worst_share, abs(share - uniform_share(z)))
assert worst_rate < 5e-5      # second-order grid error, 800 cells
assert worst_share < 1e-4

# Film of double thickness with two equal contacts
mirror_rate = finite_volume(1.7, length=2.0, left_h=1.7)[0][0]
assert abs(mirror_rate / root(1.7)**2 - 1) < 5e-5

# Partial-fraction identity; the cut sum leaves a tail near 1e-6
integers = np.arange(1, 200001)
for h in (0.1, 1.0, 10.0, 1000.0):
    z = root(h)
    explicit_sum = np.sum(2 / ((integers * PI)**2 - z**2))
    assert abs(1 / z**2 - 1 / h - explicit_sum) < 2e-6

# Strict bounds, monotonic diffusion term and inversion factor
h_grid = np.logspace(-3, 4, 400)
tau_grid = np.array([1 / root(h)**2 for h in h_grid])
diffusion_term = tau_grid - 1 / h_grid
assert np.all(diffusion_term > 1 / 3)
assert np.all(diffusion_term < DIFFUSION_LIMIT)
assert np.all(np.diff(diffusion_term) > 0)
inferred_ratio = 1 / (h_grid * (tau_grid - DIFFUSION_LIMIT))
assert np.all(inferred_ratio > 1) and np.all(inferred_ratio < PI**2 / 8)

# Both limits and their first corrections
assert abs(tau_grid[0] * h_grid[0] - 1) < 1e-3
assert abs(tau_grid[-1] / DIFFUSION_LIMIT - 1) < 1e-3
large_h_slope = (tau_grid[-1] - DIFFUSION_LIMIT) * h_grid[-1]
assert abs(large_h_slope - 8 / PI**2) < 1e-3
x = sp.symbols('x', positive=True)
small_series = sp.series(x * sp.cot(x), x, 0, 6).removeO()
small_term = sp.expand((1 - small_series) / x**2)
assert sp.simplify(small_term - sp.Rational(1, 3) - x**2 / 45) == 0

# Largest error of the interpolation, confirmed with the transport operator
best = minimize_scalar(lambda z: -(4 * z**2 / PI**2 - 1 + z / np.tan(z)),
                       bounds=(0.1, 1.55), method='bounded',
                       options={'xatol': 1e-10})
z_worst, error_worst = best.x, -best.fun
h_worst = z_worst * np.tan(z_worst)
rate_worst = finite_volume(h_worst)[0][0]
assert abs((1 / h_worst + DIFFUSION_LIMIT) * rate_worst - 1
           - error_worst) < 5e-5
grid_errors = (1 / h_grid + DIFFUSION_LIMIT) / tau_grid - 1
assert grid_errors.max() <= error_worst + 1e-9
assert error_worst - grid_errors.max() < 1e-4

# Worked example: rough inputs, lengths in cm and times in s
thickness = 800e-7
mobility = 20.0
velocity = 5000.0
temperature = 300.0
bulk_lifetime = 1e-6
hole_density = 1e16
electron_density = 1e14
radiative_coefficient = 1e-10
mass_ratio = 0.2
permittivity_ratio = 25.0
hot_temperature = 338.0

thermal_voltage = const.k * temperature / const.e
diffusion = mobility * thermal_voltage
unit_time = thickness**2 / diffusion
strength = velocity * thickness / diffusion


def exact_lifetime(s, d=diffusion):
    return thickness**2 / (d * root(s * thickness / d)**2)


def formula_lifetime(s, d=diffusion):
    return thickness / s + 4 * thickness**2 / (PI**2 * d)


z1, z2 = root(strength), root(strength, 1)
tau = exact_lifetime(velocity)
tau_formula = formula_lifetime(velocity)
tau_lower = thickness / velocity + unit_time / 3
inferred_velocity = thickness / (tau - DIFFUSION_LIMIT * unit_time)
numerical_tau = unit_time / finite_volume(strength)[0][0]
assert abs(numerical_tau / tau - 1) < 5e-5
assert tau_lower < tau < tau_formula

print(f"largest grid error of decay rates: {worst_rate:.1e}")
print(f"largest formula error: {100 * error_worst:.2f} %")
print(f"  at z = {z_worst:.4f}, h = {h_worst:.3f}")
print(f"4/pi^2 = {DIFFUSION_LIMIT:.4f}, 8/pi^2 = {8 / PI**2:.4f}")
print(f"limit of inferred S / true S: {PI**2 / 8:.4f}")
print(f"thickness L: {thickness * 1e7:.0f} nm")
print(f"electron mobility: {mobility:.0f} cm2/Vs")
print(f"contact velocity S: {velocity:.0f} cm/s")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {thermal_voltage:.5f} eV")
print(f"diffusion coefficient D: {diffusion:.4f} cm2/s")
print(f"L^2/D: {unit_time * 1e9:.3f} ns")
print(f"h = SL/D: {strength:.4f}")
print(f"first root z1: {z1:.5f}; second root z2: {z2:.5f}")
print(f"L/S: {thickness / velocity * 1e9:.3f} ns")
print(f"4L^2/(pi^2 D): {DIFFUSION_LIMIT * unit_time * 1e9:.3f} ns")
print(f"exact surface lifetime: {tau * 1e9:.3f} ns")
print(f"finite-volume lifetime: {numerical_tau * 1e9:.3f} ns")
print(f"interpolation formula: {tau_formula * 1e9:.3f} ns")
print(f"lower bound: {tau_lower * 1e9:.3f} ns")
print(f"formula error: {100 * (tau_formula / tau - 1):.2f} %")
print(f"S inferred by formula: {inferred_velocity:.0f} cm/s")
print("scan: S (cm/s), exact (ns), formula (ns), error (%)")
for s in (10.0, 1e3, 1e4, 1e5, 1e6):
    te, tf = exact_lifetime(s), formula_lifetime(s)
    print(f"  {s:.0f}, {te * 1e9:.3f}, {tf * 1e9:.3f}, "
          f"{100 * (tf / te - 1):.2f}")

# Sizes of neglected effects
second_time = unit_time / z2**2
print(f"second-mode decay time: {second_time * 1e9:.3f} ns")
print(f"uniform-start share of first mode: {uniform_share(z1):.5f}")
radiative_rate = radiative_coefficient * hole_density
total_tau = 1 / (1 / tau + 1 / bulk_lifetime + radiative_rate)
print(f"bulk lifetime: {bulk_lifetime * 1e9:.0f} ns")
print(f"hole density: {hole_density:.1e} cm^-3")
print(f"radiative coefficient: {radiative_coefficient:.1e} cm3/s")
print(f"radiative lifetime: {1e9 / radiative_rate:.0f} ns")
print(f"lifetime with both bulk losses: {total_tau * 1e9:.3f} ns")

print(f"relative permittivity: {permittivity_ratio:.0f}")
previous = tau
for bending in (0.05, 0.10):
    width = 100 * np.sqrt(2 * permittivity_ratio * const.epsilon_0 * bending
                          / (const.e * hole_density * 1e6))
    w = width / thickness

    def depletion(position):
        depth = np.maximum(position - (1 - w), 0) / w
        return -bending / thermal_voltage * depth**2

    bent_tau = unit_time / finite_volume(strength, energy=depletion)[0][0]
    assert bent_tau < previous
    previous = bent_tau
    print(f"bending {bending:.2f} eV: width {width * 1e7:.1f} nm, "
          f"lifetime {bent_tau * 1e9:.3f} ns")

mass = mass_ratio * const.m_e
thermal_energy = const.k * temperature
speed_limit = 100 * np.sqrt(thermal_energy / (2 * PI * mass))
mean_speed = 100 * np.sqrt(8 * thermal_energy / (PI * mass))
band_density = 2e-6 * (mass * thermal_energy
                       / (2 * PI * const.hbar**2))**1.5
print(f"effective mass: {mass_ratio:.1f} electron masses")
print(f"thermal scale of the largest S: {speed_limit:.2e} cm/s")
print(f"lifetime at that scale: {exact_lifetime(speed_limit)*1e9:.3f} ns")
print(f"mean free path 3D/v: {3e7 * diffusion / mean_speed:.2f} nm")
print(f"excess electron density: {electron_density:.1e} cm^-3")
print(f"electron density / band density: "
      f"{electron_density / band_density:.1e}")
hot_diffusion = diffusion * (hot_temperature / temperature)**(-0.5)
hot_tau = exact_lifetime(velocity, hot_diffusion)
print(f"at {hot_temperature:.0f} K, mobility as T^-1.5, same S: "
      f"{hot_tau * 1e9:.3f} ns")
print("all tests passed")
```

Output:

```
largest grid error of decay rates: 2.9e-06
largest formula error: 5.06 %
  at z = 1.1482, h = 2.553
4/pi^2 = 0.4053, 8/pi^2 = 0.8106
limit of inferred S / true S: 1.2337
thickness L: 800 nm
electron mobility: 20 cm2/Vs
contact velocity S: 5000 cm/s
temperature: 300 K
thermal energy kT: 0.02585 eV
diffusion coefficient D: 0.5170 cm2/s
L^2/D: 12.378 ns
h = SL/D: 0.7736
first root z1: 0.78079; second root z2: 3.36742
L/S: 16.000 ns
4L^2/(pi^2 D): 5.017 ns
exact surface lifetime: 20.304 ns
finite-volume lifetime: 20.304 ns
interpolation formula: 21.017 ns
lower bound: 20.126 ns
formula error: 3.51 %
S inferred by formula: 5233 cm/s
scan: S (cm/s), exact (ns), formula (ns), error (%)
  10, 8004.126, 8005.017, 0.01
  1000, 84.167, 85.017, 1.01
  10000, 12.429, 13.017, 4.73
  100000, 5.684, 5.817, 2.33
  1000000, 5.082, 5.097, 0.29
second-mode decay time: 1.092 ns
uniform-start share of first mode: 0.99077
bulk lifetime: 1000 ns
hole density: 1.0e+16 cm^-3
radiative coefficient: 1.0e-10 cm3/s
radiative lifetime: 1000 ns
lifetime with both bulk losses: 19.512 ns
relative permittivity: 25
bending 0.05 eV: width 117.5 nm, lifetime 6.559 ns
bending 0.10 eV: width 166.2 nm, lifetime 4.218 ns
effective mass: 0.2 electron masses
thermal scale of the largest S: 6.02e+06 cm/s
lifetime at that scale: 5.027 ns
mean free path 3D/v: 0.64 nm
excess electron density: 1.0e+14 cm^-3
electron density / band density: 4.5e-05
at 338 K, mobility as T^-1.5, same S: 20.578 ns
all tests passed
```
